# Phase-diffusion stability limit of a lamellar eutectic, and what a velocity step does to it

I want the condition under which a lamellar array with a slightly uneven spacing evens itself out. The route is to turn spacing differences into height differences of the front, turn these into lateral motion of the triple junctions, and read off a diffusion coefficient for the spacing. Its sign decides stability.

## Premises and conventions

The alloy has eutectic composition and is pulled at speed $V>0$ through a fixed temperature field. The $z$ axis points into the liquid, $x$ runs along the front perpendicular to the lamellae, and

$$T(z)=T_E+Gz,\qquad G>0,$$

with $T_E$ the eutectic temperature. The undercooling is $\Delta T=T_E-T$.

I number the lamellar pairs by $n$. Pair $n$ lies between the junctions $X_n$ and $X_{n+1}$, so its width, the local spacing, is

$$\lambda_n=X_{n+1}-X_n .$$

The fraction of each phase within a pair is held fixed, so one junction per pair suffices to describe the array. The envelope is the smooth curve through the mean front heights $\zeta_n$ of the pairs, placed at the pair centres.

I use these premises:

1. **Local Jackson–Hunt law.** Each pair grows with the mean undercooling
$$\Delta T(\lambda,V)=K_1V\lambda+\frac{K_2}{\lambda},$$
where $K_1,K_2>0$ do not depend on $V$ or $\lambda$. The conditions are regular lamellae, a nearly flat front, and $\lambda V/(2D_L)\ll1$, with $D_L$ the solute diffusivity in the liquid.
2. **Normal growth.** Triple junctions move along the normal to the envelope. Section 5 adds a lateral sliding motion to this.
3. **Small, slow modulations.** I keep first order in the deviations from a uniform spacing $\lambda_0$, and wavelengths long compared with $\lambda_0$.
4. **Fixed lamellae.** No lamella is created or lost.

## 1. The slope of the undercooling curve

Differentiating the Jackson–Hunt law at fixed $V$ gives

$$\frac{\partial\Delta T}{\partial\lambda}=K_1V-\frac{K_2}{\lambda^2}.$$

This vanishes at

$$\lambda_m=\sqrt{\frac{K_2}{K_1V}},$$

and the second derivative $2K_2/\lambda^3$ is positive, so $\lambda_m$ is the spacing of minimum undercooling. Substituting $K_2=K_1V\lambda_m^2$,

$$\Delta T'\equiv\frac{\partial\Delta T}{\partial\lambda}=K_1V\left(1-\frac{\lambda_m^2}{\lambda^2}\right).$$

The slope is positive above $\lambda_m$ and negative below it.

## 2. From spacing to front height

A front element at height $\zeta$ has $\Delta T=-G\zeta$. For now I let the height follow the spacing without delay; section 6 removes this simplification. Then

$$\zeta_n=-\frac{\Delta T(\lambda_n,V)}{G}.$$

To first order, a spacing deviation $\delta\lambda_n=\lambda_n-\lambda_0$ shifts the height by

$$\delta\zeta_n=-\frac{\Delta T'}{G}\,\delta\lambda_n,$$

with $\Delta T'$ taken at $\lambda_0$. Above $\lambda_m$ a wide pair therefore lags behind its neighbours; below $\lambda_m$ it runs ahead.

## 3. From front height to lateral motion

Let $s$ be the envelope slope $\partial\zeta/\partial x$ at a junction. The normal pointing into the liquid is proportional to $(-s,1)$. Relative to the solid, the junction climbs at $V+\dot h$, where $h$ is its height in the fixed temperature field. Motion along the normal then requires

$$\dot X=-s\,(V+\dot h).$$

Both $s$ and $\dot h$ are of first order, so their product drops out:

$$\dot X=-Vs.$$

Junction $n$ sits between pairs $n-1$ and $n$. Their centres are $(\lambda_{n-1}+\lambda_n)/2$ apart, which I use to form the slope:

$$\dot X_n=-V\,\frac{\zeta_n-\zeta_{n-1}}{(\lambda_{n-1}+\lambda_n)/2}.$$

The numerator is already of first order, so the denominator may be replaced by $\lambda_0$. With the result of section 2,

$$\dot X_n=\frac{V\Delta T'}{G\lambda_0}\left(\delta\lambda_n-\delta\lambda_{n-1}\right).$$

## 4. The diffusion equation for the spacing

The spacing changes by the difference of two junction velocities, $\dot\lambda_n=\dot X_{n+1}-\dot X_n$. Hence

$$\dot\lambda_n=\frac{V\Delta T'}{G\lambda_0}\left(\lambda_{n+1}-2\lambda_n+\lambda_{n-1}\right).$$

For a mode $\delta\lambda_n\propto e^{\sigma t}\cos(q n\lambda_0)$, the second difference multiplies the mode by $-4\sin^2(q\lambda_0/2)$. I write this factor as $-\lambda_0^2Q^2$, with

$$Q^2=\frac{4}{\lambda_0^2}\sin^2\frac{q\lambda_0}{2},\qquad \frac{Q^2}{q^2}\to1\quad\text{for } q\lambda_0\to0 .$$

The growth rate is then $\sigma=-D_\lambda Q^2$. In the long-wave limit the equation becomes

$$\frac{\partial\lambda}{\partial t}=D_\lambda\frac{\partial^2\lambda}{\partial x^2},$$

$$D_\lambda=\frac{V\lambda_0}{G}\Delta T'=\frac{K_1V^2\lambda_0}{G}\left(1-\frac{\lambda_m^2}{\lambda_0^2}\right).$$

For $\lambda_0>\lambda_m$ the coefficient is positive and long-wave modulations decay. For $\lambda_0<\lambda_m$ it is negative and they grow. With purely normal growth the stability limit is therefore the minimum-undercooling spacing.

The geometry explains the sign. Above $\lambda_m$ a wide pair sits in a trough of the envelope, where the normals converge towards the liquid. Its junctions approach each other and the pair narrows. Below $\lambda_m$ the wide pair sits on a crest, the normals diverge, and it widens further.

On a periodic array the sum of all $\dot\lambda_n$ telescopes to zero. The mean spacing is therefore conserved, and the array cannot reach a stable mean spacing by this motion alone.

## 5. Lateral sliding

I now add a junction velocity along the front, directed towards the wider neighbour:

$$\dot X_n^{\rm slide}=BV\,\frac{\lambda_n-\lambda_{n-1}}{\lambda_0},\qquad B>0,$$

with $B$ a dimensionless constant independent of $V$. The sign is a premise: the junction moves into the wider pair and narrows it.

Taking the difference of neighbouring junction velocities as before adds $BV\lambda_0$ to the diffusion coefficient:

$$D_\lambda=V\lambda_0\left(\frac{\Delta T'}{G}+B\right)
=\frac{K_1V^2\lambda_0}{G}\left(1-\frac{\lambda_m^2}{\lambda_0^2}\right)+BV\lambda_0 .$$

The limit $D_\lambda=0$ now means

$$K_1V-\frac{K_2}{\lambda_c^2}+BG=0.$$

Solving for the spacing,

$$\lambda_c=\sqrt{\frac{K_2}{K_1V+BG}}=\frac{\lambda_m}{\sqrt{1+BG/(K_1V)}} .$$

Since $B$, $G$, $K_1$ and $V$ are positive, $\lambda_c<\lambda_m$. Sliding stabilises the spacings between $\lambda_c$ and $\lambda_m$, which normal growth alone leaves unstable.

## 6. Does the delay of the front height move the limit?

When the height changes in time, a pair grows at $V+\dot\zeta_n$ instead of $V$. I apply the Jackson–Hunt law at this instantaneous speed:

$$-G\zeta_n=K_1(V+\dot\zeta_n)\lambda_n+\frac{K_2}{\lambda_n}.$$

For a mode with rate $\sigma$, let $a$ and $b$ be the amplitudes of spacing and height. The first-order terms give

$$\Delta T'\,a+(G+K_1\lambda_0\sigma)\,b=0 .$$

The junction motion, including sliding, gives

$$\sigma a=V\lambda_0Q^2\,(b-Ba).$$

I eliminate $b$ and multiply by $G+K_1\lambda_0\sigma$:

$$K_1\lambda_0\sigma^2+\left(G+K_1BV\lambda_0^2Q^2\right)\sigma+V\lambda_0Q^2\left(\Delta T'+BG\right)=0 .$$

The first two coefficients are positive. If the last is positive too, both roots have negative real parts. If it is negative, the product of the roots is negative, so the roots are real and one of them is positive. The sign of $\Delta T'+BG$ decides, just as in section 5. The delay alters the rates but leaves $\lambda_c$ where it was.

## 7. The velocity step

Let the speed jump from $V_1$ to $V_2$ while the spacing is $\lambda_0$ everywhere. With $\lambda_n=\lambda_0$, the height equation of section 6 is linear in $\zeta$, and its solution is

$$\zeta(t)=-\frac{\Delta T(\lambda_0,V_2)}{G}+C\,e^{-t/\tau_f},\qquad \tau_f=\frac{K_1\lambda_0}{G},$$

where $C$ is fixed by the height at the moment of the step. The front settles as a whole with time constant $\tau_f$, and $\lambda_0$ stays as it was. What the step changes is the limit.

Stability at the new speed requires $K_1V_2+BG>K_2/\lambda_0^2$, or

$$V_2>V_c=\frac{K_2}{K_1\lambda_0^2}-\frac{BG}{K_1}.$$

An array that satisfies this at $V_1$ also satisfies it at every higher speed. Within these premises an upward step cannot cross the limit, whereas a downward step crosses it if $V_c>0$ and $V_2<V_c$.

## 8. Numerical illustration: a model Pb–Sn eutectic slowed down

I treat a model alloy of the Pb–Sn kind. Its coefficients are assumed, so the results belong to the model:

- $K_1=$ 0.01 K s/µm² (assumed)
- $K_2=$ 0.3 K µm (assumed)
- $B=$ 0.2 (assumed)
- $D_L=$ 1000 µm²/s (assumed)

The conditions of the exercise are $G=$ 10 K/mm, $\lambda_0=$ 5.2 µm, and a step from $V_1=$ 2 µm/s to $V_2=$ 1 µm/s. At the faster speed $\lambda_0V_1/(2D_L)=$ 0.00520, which is below 1/100, as the Jackson–Hunt law needs.

**Before the step.** The minimum-undercooling spacing is 3.87 µm. The array lies above it and is stable with or without sliding.

**After the step.** The minimum moves up to 5.48 µm, and the array now lies below it. The sliding term puts the limit at $\lambda_c=$ 5.00 µm, which the array still exceeds. The two versions of the theory therefore disagree about this step:

| | Normal growth alone | With sliding |
|---|---|---|
| $D_\lambda$ (µm²/s) | −0.569 | 0.471 |
| Critical speed $V_c$ (µm/s) | 1.11 | 0.909 |
| Long-wave modulation | grows | decays |

For the time scale I take a modulation 20 pairs long, with $q=2\pi/($20$\lambda_0)$. Here $Q^2/q^2=$ 0.992, so I use $q$ in place of $Q$.

With normal growth alone, $1/(|D_\lambda|q^2)$ gives an e-folding time of 481 s for growth. With sliding, the same expression gives 582 s for decay. The quadratic of section 6 gives 486 s and 588 s. Each pair of values agrees to better than 1/50.

The front as a whole settles with $\tau_f=$ 5.20 s, less than a tenth of either e-folding time. The spacing modulation thus evolves on a front that has already adjusted to the new speed.

For this model, slowing the growth to 1 µm/s destabilises the array if the junctions follow the envelope normal, and leaves it stable if they also slide with the assumed $B$. With sliding, the speed would have to fall below 0.909 µm/s before the spacing of 5.2 µm became unstable.